\section*{Chemical-Potential Window of a Compound Surface from Elemental Precipitation Limits}

\section{What symmetry and dimensions fix}

A compound $A_mB_n$ has Gibbs free energy $g$ per formula unit. The elements in their reference phases have free energies $g_A$ and $g_B$ per atom. We seek the width $w_B$ of the range of the chemical potential $\mu_B$ in which a surface of the compound can be in equilibrium with its bulk while neither element precipitates. Other compounds are left out until Section~\ref{sec:competing}. Throughout, the compound is taken to have exactly the composition $A_mB_n$ and the elemental phases to be pure; point defects and mutual solubility, which appear at $T>0$, are neglected.

The zero of energy can be chosen separately for each element. Changing it by $c_A$ per atom of $A$ and $c_B$ per atom of $B$ gives
\begin{equation}
g_A\to g_A+c_A,\qquad g_B\to g_B+c_B,\qquad g\to g+mc_A+nc_B ,
\end{equation}
and $\mu_B\to\mu_B+c_B$. Both ends of the range move by $c_B$, so $w_B$ is unchanged. With the choice $c_A=-g_A$, $c_B=-g_B$ the elemental energies vanish and the compound energy becomes
\begin{equation}
\Delta G_f=g-mg_A-ng_B ,
\label{eq:formation}
\end{equation}
the free energy of formation per formula unit. The width can therefore depend on the three energies through $\Delta G_f$ alone. No other energy enters the bulk conditions, so for a given sign of $\Delta G_f$ dimensional analysis makes $w_B$ proportional to $|\Delta G_f|$.

The formula unit is also a matter of choice. Writing $A_{2m}B_{2n}$ doubles $\Delta G_f$ but cannot change $w_B$. Hence
\begin{equation}
w_B=\frac{|\Delta G_f|}{n}\,f(m/n),
\end{equation}
with a dimensionless function $f$ that these arguments leave open. The derivation below gives $f=1$ for a stable compound. The width is thus the magnitude of the formation free energy \emph{per $B$ atom in the formula unit}. It equals the magnitude of the whole formation enthalpy when $n=1$, entropy plays no part, and no other compound intervenes.

\section{The equilibrium conditions}

Temperature $T$ and pressure $p$ are fixed and common to all phases. The surface exchanges atoms with reservoirs at chemical potentials $\mu_A$ and $\mu_B$.

\paragraph{Equilibrium with the bulk compound.}
Take $m$ atoms of $A$ and $n$ atoms of $B$ from the reservoirs and add them to the bulk as one formula unit. The free energy changes by
\begin{equation}
\delta G=g-m\mu_A-n\mu_B .
\end{equation}
If $\delta G<0$ the crystal grows; if $\delta G>0$ the reverse step lowers the free energy and the crystal dissolves. Equilibrium requires
\begin{equation}
m\mu_A+n\mu_B=g .
\label{eq:bulk}
\end{equation}
One equation for two unknowns leaves one chemical potential free. We keep $\mu_B$.

\paragraph{No precipitation of the elements.}
Moving one atom of element $i$ from its reservoir into the elemental phase changes the free energy by $g_i-\mu_i$. If this is negative, the element precipitates. The reverse step is not available when no elemental phase is present, so this time we obtain inequalities:
\begin{equation}
\mu_A\le g_A,\qquad \mu_B\le g_B .
\label{eq:precip}
\end{equation}
Equality means coexistence with the element. These are conditions on bulk phases. A nucleus of the element also costs interface energy, so a supersaturated state beyond the limit can persist for a time; it is metastable, and the window does not describe it.

\section{The window}

Measure the chemical potentials from the elements, $\Delta\mu_i=\mu_i-g_i$. Inserting $\mu_i=g_i+\Delta\mu_i$ in Eq.~\eqref{eq:bulk} gives
\begin{align}
m(g_A+\Delta\mu_A)+n(g_B+\Delta\mu_B)&=g,\nonumber\\
m\Delta\mu_A+n\Delta\mu_B&=g-mg_A-ng_B=\Delta G_f .
\label{eq:shifted}
\end{align}
The limits \eqref{eq:precip} become $\Delta\mu_A\le0$ and $\Delta\mu_B\le0$. Solve Eq.~\eqref{eq:shifted} for $\Delta\mu_A$ and impose the first limit:
\begin{equation}
\Delta\mu_A=\frac{\Delta G_f-n\Delta\mu_B}{m}\le0
\quad\Longrightarrow\quad
n\Delta\mu_B\ge\Delta G_f .
\end{equation}
The \emph{upper} limit on $A$ has become a \emph{lower} limit on $B$, because the two potentials move in opposite directions at fixed $g$. Together with $\Delta\mu_B\le0$,
\begin{equation}
\boxed{\;\frac{\Delta G_f}{n}\le\Delta\mu_B\le0,\qquad w_B=\frac{|\Delta G_f|}{n}\;}
\label{eq:window}
\end{equation}
Exchanging the roles of the elements gives
\begin{equation}
\frac{\Delta G_f}{m}\le\Delta\mu_A\le0,\qquad w_A=\frac{|\Delta G_f|}{m}.
\end{equation}
These are two descriptions of one line segment. At the $B$-rich end $\Delta\mu_B=0$ and $\Delta\mu_A=\Delta G_f/m$. At the $A$-rich end $\Delta\mu_A=0$ and $\Delta\mu_B=\Delta G_f/n$. The two potentials must not be varied independently over their ranges.

If $\Delta G_f=0$ the window shrinks to a point. If $\Delta G_f>0$ it is empty: the compound decomposes into its elements.

\paragraph{When the free energy becomes the enthalpy.}
By definition $\Delta G_f=\Delta H_f-T\Delta S_f$. At $T=0$ this is $\Delta H_f$, and at zero pressure $\Delta H_f$ is the difference of total energies, including zero-point energy if it is kept.

\paragraph{A gaseous element.}
Let $B$ form an ideal gas of $B_2$ at pressure $p$. At fixed $T$, each molecule has volume $k_BT/p$, so $d\mu_{B_2}=(k_BT/p)\,dp$. With $\mu_B=\mu_{B_2}/2$,
\begin{equation}
g_B(T,p)=g_B(T,p_0)+\tfrac12k_BT\ln\frac{p}{p_0}.
\end{equation}
The upper limit then means that the partial pressure does not exceed the stated $p$, and it moves with that choice. The lower limit in absolute terms,
\begin{equation}
\mu_B^{\min}=g_B+\frac{\Delta G_f}{n}=\frac{g-mg_A}{n},
\label{eq:absolute}
\end{equation}
does not contain $g_B$. If the compound and $A$ are condensed phases, it changes with $p$ only through their small volumes, which is usually negligible beside the shift of the upper limit.

\section{The same window as a kink in the energy}

The result can be reached without reservoirs. Put $N_A$ and $N_B$ atoms in a closed system and let $x$ formula units of compound form, the rest remaining as elements. Surface terms are neglected here. Then
\begin{align}
G(x)&=xg+(N_A-mx)g_A+(N_B-nx)g_B\nonumber\\
&=N_Ag_A+N_Bg_B+x\,\Delta G_f .
\end{align}
For $\Delta G_f<0$ the minimum lies at the largest possible $x$, set by the element that runs out first:
\begin{equation}
G_{\min}=N_Ag_A+N_Bg_B+\Delta G_f\,\min\!\left(\frac{N_A}{m},\frac{N_B}{n}\right).
\end{equation}
Its derivative with respect to $N_B$ is the chemical potential:
\begin{equation}
\mu_B=\frac{\partial G_{\min}}{\partial N_B}=
\begin{cases}
g_B+\Delta G_f/n, & N_B/n<N_A/m,\\
g_B, & N_B/n>N_A/m.
\end{cases}
\end{equation}
At the stoichiometric composition the slope jumps by $|\Delta G_f|/n$, the width of the window. A removed $B$ atom must be taken out of the compound, which sets free $m/n$ atoms of $A$; an added one joins the elemental phase. The sharp jump belongs to the compound of fixed composition assumed here; if point defects are allowed at $T>0$, they take up small deviations from stoichiometry and $\mu_B$ passes through the window continuously over a narrow range of composition.

\section{Competing compounds}
\label{sec:competing}

Another compound $A_pB_q$, with formation free energy $\Delta G_{pq}$ per formula unit, stays absent if
\begin{equation}
p\Delta\mu_A+q\Delta\mu_B\le\Delta G_{pq}.
\end{equation}
The reason is the one used for the elements: otherwise its growth from the reservoirs would lower the free energy. Substitute $\Delta\mu_A=(\Delta G_f-n\Delta\mu_B)/m$ and collect terms:
\begin{equation}
\left(q-\frac{pn}{m}\right)\Delta\mu_B\le\Delta G_{pq}-\frac pm\,\Delta G_f .
\label{eq:competing}
\end{equation}
If $A_pB_q$ is richer in $B$ than $A_mB_n$, the bracket is positive and this is an upper limit. If it is poorer in $B$, dividing by the negative bracket reverses the inequality and gives a lower limit. If the compositions agree, $\mu_B$ drops out and the condition says that the chosen polymorph is not less stable than the other. The window narrows when a new limit lies inside the elemental ones. If the limits contradict each other, the compound is unstable against a mixture of other phases. Equation~\eqref{eq:window} is thus an upper bound on the width once other compounds exist.

\section{Surface energies across the window}

Consider a slab with $N_A$ and $N_B$ atoms, free energy $E_{\rm slab}$, and two equivalent faces of area $S$. Its surface energy is the excess over the reservoirs:
\begin{equation}
\gamma=\frac{E_{\rm slab}-N_A\mu_A-N_B\mu_B}{2S}.
\end{equation}
Equation~\eqref{eq:bulk} gives $\mu_A=(g-n\mu_B)/m$, so
\begin{align}
\gamma&=\frac{1}{2S}\left[E_{\rm slab}-\frac{N_A}{m}g+\frac{nN_A}{m}\mu_B-N_B\mu_B\right]\nonumber\\
&=\frac{1}{2S}\left[E_{\rm slab}-\frac{N_A}{m}g-X_B\mu_B\right],\qquad
X_B=N_B-\frac{n}{m}N_A .
\label{eq:gamma}
\end{align}
$X_B$ is the excess of $B$ atoms on both faces together. A stoichiometric slab has $X_B=0$ and a constant $\gamma$. A $B$-rich termination becomes cheaper as $\mu_B$ rises, since the slope is $-X_B/2S$. From the $A$-rich to the $B$-rich end $\mu_B$ rises by $|\Delta G_f|/n$, hence
\begin{equation}
\gamma_{B\text{-rich}}-\gamma_{A\text{-rich}}=-\frac{X_B\,|\Delta G_f|}{2Sn}.
\label{eq:change}
\end{equation}

Two terminations with equal $S$ exchange stability where their lines cross. Writing $C=E_{\rm slab}-N_Ag/m$ for each slab,
\begin{equation}
C_1-X_1\mu_B^*=C_2-X_2\mu_B^*
\quad\Longrightarrow\quad
\mu_B^*=\frac{C_1-C_2}{X_1-X_2}.
\label{eq:cross}
\end{equation}
At the given $T$ and $p$, a crossing outside the window is no equilibrium transition, because another bulk phase forms first. For a gaseous element at $T>0$ the upper limit moves with $p$, so a crossing just above it may fall inside the window at a higher pressure.

\section{Worked example}

The example is a model compound $AB_2$ ($m=1$, $n=2$) in the fluorite structure, with cubic lattice constant $5.00$~\AA{} and round pair energies. It is static, unrelaxed, and at zero temperature and pressure, so $\Delta G_f=\Delta H_f$. The pair energies, relative to free atoms, are $-0.50$~eV for $AA$ at $2.80$~\AA, $-1.60$~eV for $AB$ at $2.165$~\AA, $+0.20$~eV for $BB$ at $2.50$~\AA{} and $-5.00$~eV for $BB$ at $1.25$~\AA, the bond length of the molecule $B_2$. Other distances contribute nothing. These numbers only assign energies to the bulk phases and slabs considered here. They are not a potential for finding the most stable structures: used in that way, they would favour dense clusters of $B$ over $B_2$, and a CsCl-type $AB$ together with $B_2$ over $AB_2$.

\paragraph{Bulk phases.}
In fcc $A$ each atom has 12 neighbours and each bond is shared by two atoms. In $AB_2$ a formula unit has 8 $AB$ bonds; each $B$ has 6 $B$ neighbours, which makes 6 $BB$ pairs per formula unit. In eV,
\begin{align}
g_A&=6(-0.5)=-3.0,\qquad g_B=\tfrac12(-5.0)=-2.5,\nonumber\\
g&=8(-1.6)+6(0.2)=-11.6,\nonumber\\
\Delta H_f&=-11.6+3.0+2(2.5)=-3.6 .
\end{align}
The windows are
\begin{align}
-1.8~\text{eV}&\le\Delta\mu_B\le0, & w_B&=1.8~\text{eV}=0.066~\text{hartree},\nonumber\\
-3.6~\text{eV}&\le\Delta\mu_A\le0, & w_A&=3.6~\text{eV}=0.132~\text{hartree}.
\end{align}
The full formation enthalpy appears as the width for $A$, and half of it as the width for $B$. The numerical check minimizes the energy of a closed system over all phase amounts. Removing a $B$ atom from the stoichiometric system gives $\mu_B=-4.3$~eV and adding one gives $-2.5$~eV, in agreement with $g_B+\Delta H_f/2$ and $g_B$.

\paragraph{Other compounds.}
Suppose a compound $AB$ exists with formation enthalpy $-2.2$~eV. Equation~\eqref{eq:competing} reads $(1-2)\Delta\mu_B\le-2.2+3.6=1.4$~eV, so $\Delta\mu_B\ge-1.4$~eV and the window narrows. With $-1.5$~eV instead, the limit is $-2.1$~eV, below the elemental limit, and has no effect. A compound $AB_3$ with $-3.9$~eV gives $(3-2)\Delta\mu_B\le-3.9+3.6=-0.3$~eV and cuts off the $B$-rich end. These compounds are absent from what follows.

\paragraph{Terminations.}
Three (001) slabs are compared: one ending in $A$, one with half a layer of $B$ outside the last $A$ layer, and one with a full layer of $B$ there. Each has $N_A=8$ (four layers of two atoms per cell, with three full $B$ layers of four atoms between them) and $S=25$~\AA$^2$. The half layer is a checkerboard, so its atoms have no $B$ neighbours in their own plane. An inner $B$ atom has 4 $AB$ bonds and an outer one 2; a full $B$ layer holds 8 in-plane $BB$ pairs per cell, and each pair of $B$ atoms stacked in adjacent layers adds one more. The counts ($AB$, $BB$) are $(48,32)$, $(56,36)$ and $(64,56)$, so that, for example, $E_{\rm slab}=48(-1.6)+32(0.2)=-70.4$~eV for the $A$ termination. With $C=E_{\rm slab}+8(11.6)$~eV:
\begin{center}
\begin{tabular}{lrrrr}
termination & $N_B$ & $X_B$ & $E_{\rm slab}$ (eV) & $C$ (eV)\\
$A$ & 12 & $-4$ & $-70.4$ & 22.4\\
half $B$ & 16 & 0 & $-82.4$ & 10.4\\
full $B$ & 20 & 4 & $-91.2$ & 1.6
\end{tabular}
\end{center}
At the $A$-rich end $\mu_B=-4.3$~eV, and the $A$ termination has
\begin{equation}
\gamma=\frac{22.4+4(-4.3)}{50}=0.104~\text{eV/\AA}^2=1.67~\text{J/m}^2 ,
\end{equation}
the lowest of the three. Across the window it rises by $4(3.6)/(50\cdot2)=0.144$~eV/\AA$^2$, as Eq.~\eqref{eq:change} requires, to $0.248$. At the $B$-rich end the half-covered surface is lowest, with $\gamma=10.4/50=0.208$~eV/\AA$^2=3.33$~J/m$^2$; the fully covered one has $0.232$~eV/\AA$^2$.

The crossings follow from Eq.~\eqref{eq:cross}:
\begin{align}
A/\text{half}:\quad \mu_B^*&=\frac{22.4-10.4}{-4-0}=-3.0~\text{eV},&\Delta\mu_B^*&=-0.5~\text{eV},\nonumber\\
\text{half}/\text{full}:\quad \mu_B^*&=\frac{10.4-1.6}{0-4}=-2.2~\text{eV},&\Delta\mu_B^*&=+0.3~\text{eV}.
\end{align}
The first lies inside the window. The second lies beyond its $B$-rich end, so among these three terminations the fully covered surface is never the equilibrium one.

\paragraph{Why the full layer is excluded.}
Completing the layer on both faces takes four $B$ atoms out of $B_2$ molecules, at an energy cost
\begin{equation}
-91.2+82.4-4(-2.5)=1.2~\text{eV}=4\times0.3~\text{eV}.
\end{equation}
The atoms are better off as molecules. If the molecule were less stable by $\delta$ per atom, the cost would be $1.2~\text{eV}-4\delta$, which changes sign at $\delta=0.3$~eV. The program tests this by letting a slab and the bulk phases compete for the same atoms, with $B$ in surplus: for $\delta=0.2$~eV the full layer is absent, for $\delta=0.4$~eV it covers the whole surface.

The same calculation shows how a value inside the window arises in a closed system. When the $B$ deficit is smaller than the four atoms that distinguish the $A$ and half-covered slabs, the surface absorbs it by mixing the two terminations, and $\Delta\mu_B$ stays at their crossing, $-0.5$~eV. The energy of boundaries between the patches is neglected.

\section{Errors to control in an implementation}

By Eq.~\eqref{eq:absolute}, the width is $w_B=g_B-(g-mg_A)/n$. An error $\epsilon$ in $g_B$ moves the upper limit and changes the width by $\epsilon$. An error $\epsilon$ in $g$ moves the absolute lower limit by $\epsilon/n$, and one in $g_A$ moves it by $-m\epsilon/n$. An error in the energy of the elemental molecule can therefore admit or exclude a termination, as $\delta$ did above.

The slab and the bulk need the same level of theory and matching numerical settings. If $g$ is wrong by $\epsilon$ relative to the bulk energy implied by the slab calculation, Eq.~\eqref{eq:gamma} gives at fixed $\mu_B$
\begin{equation}
\delta\gamma=-\frac{N_A}{m}\,\frac{\epsilon}{2S},
\end{equation}
which grows with slab thickness. With consistent energies and a slab thick enough for its interior to be bulk-like, an added formula unit raises $E_{\rm slab}$ by $g$ and $N_Ag/m$ by the same amount, while $X_B$ is unchanged; $\gamma$ is then independent of thickness. Repeating the calculation with a thicker slab checks this.

Finally, the comparison ranks the terminations supplied to it. A reconstruction left out of the list may be lower in energy. The bulk window would stay as it is, but the surface phases within it would change.

\section*{Computed values}
\begin{verbatim}
lattice constant of AB2: 5.00 angstrom
fcc A neighbour distance: 2.80 angstrom
B2 bond length: 1.25 angstrom
pair AA at 2.800 angstrom: -0.50 eV
pair AB at 2.165 angstrom: -1.60 eV
pair BB at 2.500 angstrom: 0.20 eV
pair BB at 1.250 angstrom: -5.00 eV
g_A, element A: -3.000 eV per atom
E(B2), molecule: -5.000 eV
g_B, element B: -2.500 eV per atom
g, compound AB2: -11.600 eV per formula unit
formation enthalpy dH: -3.600 eV per formula unit
closed system, mu_B on removing B: -4.300 eV
closed system, mu_B on adding B: -2.500 eV
window width for B: 1.800 eV = 0.06615 hartree
closed system, mu_A on removing A: -6.600 eV
closed system, mu_A on adding A: -3.000 eV
window width for A: 3.600 eV = 0.13230 hartree
competing AB, dH -2.20 eV: dmu_B >= -1.400 eV
weaker AB, dH -1.50 eV: dmu_B >= -2.100 eV
competing AB3, dH -3.90 eV: dmu_B <= -0.300 eV
area of one slab face: 25.00 square angstrom
slab A: N_A 8, N_B 12, excess B -4, energy -70.400 eV
slab half: N_A 8, N_B 16, excess B 0, energy -82.400 eV
slab B: N_A 8, N_B 20, excess B 4, energy -91.200 eV
gamma A: A-rich 0.1040, B-rich 0.2480 eV/angstrom^2
gamma half: A-rich 0.2080, B-rich 0.2080 eV/angstrom^2
gamma B: A-rich 0.3760, B-rich 0.2320 eV/angstrom^2
crossing A/half: dmu_B = -0.500 eV
crossing half/B: dmu_B = 0.300 eV
mu_B - g_B while A and half coexist: -0.500 eV
lowest gamma, A-rich end: 1.666 J/m^2
lowest gamma, B-rich end: 3.333 J/m^2
B2 raised by 0.2 eV per atom: B-terminated fraction 0.00
B2 raised by 0.4 eV per atom: B-terminated fraction 1.00
\end{verbatim}
